# Phonon-assisted free-exciton luminescence: line shape and peak at half kT: a program that tests the result

```python
# Result under test: phonon-assisted luminescence of free excitons follows
#   I(E) ~ sqrt(E) exp(-E/kT),  E = photon energy - (exciton gap - phonon energy),
# and peaks at E = kT/2.  Energies are in meV unless a name says otherwise.
# K: centre-of-mass wave vector from the band minimum; masses in electron masses.
# Material parameters are rough typical values for silicon.  The exciton gap is the
# liquid-helium value; at 77 K it is a few meV lower, which moves the threshold and
# the peak position down together but leaves offsets from threshold almost unchanged.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammainc, lambertw

meV = 1e-3 * const.e
hc = const.h * const.c / meV * 1e9          # meV nm
temperature, warm_temperature = 77.0, 300.0
kT = const.k * temperature / meV
kT_warm = const.k * warm_temperature / meV
exciton_gap, phonon, binding = 1155.0, 58.0, 15.0
direct_gap = 3400.0
electron_long, electron_trans, hole_mass = 0.92, 0.19, 0.40
lo_offset, lo_strength = 2.0, 0.15          # LO line: onset above TO, strength
splitting, resolution = 0.3, 1.0            # ground-state splitting, FWHM
phonon_speed = 1000.0                       # m/s along the valley axis
density_cm3, degeneracy = 1e15, 48          # 6 valleys x 2 spins x 4 hole states
refractive_index = 3.5
threshold = exciton_gap - phonon
mass_l, mass_t = electron_long + hole_mass, electron_trans + hole_mass
mass_dos = (mass_l * mass_t**2) ** (1 / 3)


def line(energy, thermal=kT):
    e = np.maximum(energy, 0.0)
    return np.sqrt(e) * np.exp(-e / thermal)


def peak(function, low, high):
    """Global maximum on a grid, then refined between neighbouring points."""
    x = np.linspace(low, high, 2001)
    i = int(np.argmax(function(x)))
    assert 0 < i < len(x) - 1
    found = minimize_scalar(lambda e: -function(np.array([e]))[0],
                            bounds=(x[i - 1], x[i + 1]), method="bounded",
                            options={"xatol": 1e-10})
    return found.x


# Two-path second-order coupling against exact diagonalization (arbitrary units).
# At the avoided crossing the gap is twice the effective coupling.
phonon_coupling = np.array([0.020, 0.015])
photon_coupling = np.array([0.010, -0.012])
virtual_energy = np.array([2.2, 3.0])


def crossing_gap(final_energy):
    h = np.diag([0.0, virtual_energy[0], virtual_energy[1], final_energy])
    h[0, 1:3] = h[1:3, 0] = phonon_coupling
    h[3, 1:3] = h[1:3, 3] = photon_coupling
    levels = np.linalg.eigvalsh(h)
    return levels[1] - levels[0]


exact_gap = minimize_scalar(crossing_gap, bounds=(-5e-4, 5e-4), method="bounded",
                            options={"xatol": 1e-11}).fun
effective = -np.sum(phonon_coupling * photon_coupling / virtual_energy)
assert abs(exact_gap / (2 * abs(effective)) - 1) < 2e-3

# Explicit sum over K with anisotropic mass; energy in kT, K in sqrt(m0 kT)/hbar.
step = 0.05


def axis(mass, shift):
    n = int(6.0 * np.sqrt(mass) / step)
    return (np.arange(-n, n) + shift) * step


kx = axis(mass_t, 0.31)[:, None, None]
ky = axis(mass_t, 0.43)[None, :, None]
kz = axis(mass_l, 0.17)[None, None, :]
kinetic = (kx**2 + ky**2) / (2 * mass_t) + kz**2 / (2 * mass_l)
weight = np.exp(-kinetic)
partition = weight.sum()
assert abs(partition * step**3 / (2 * np.pi * mass_dos) ** 1.5 - 1) < 1e-5
forbidden_weight = weight * kz**2
forbidden_total = forbidden_weight.sum()
slope_test = 0.5                            # exaggerated phonon slope
photon_offset = kinetic - slope_test * kz


def sloped_line(y, u):
    """Normalized line, y = energy offset / kT, u = phonon speed sqrt(m0/kT)."""
    yp = np.maximum(y + mass_l * u**2 / 2, 1e-14)
    a = u * np.sqrt(2 * mass_l * yp)
    return (2 / np.sqrt(np.pi) * np.sqrt(yp)
            * np.exp(-yp - mass_l * u**2 / 2) * np.sinh(a) / a)


grid_error = 0.0
for x in (0.5, 1.5, 3.0):
    allowed = weight[kinetic < x].sum() / partition
    forbidden = forbidden_weight[kinetic < x].sum() / forbidden_total
    sloped = weight[photon_offset < x].sum() / partition
    sloped_formula = quad(sloped_line, -mass_l * slope_test**2 / 2, x,
                          args=(slope_test,))[0]
    errors = [abs(allowed - gammainc(1.5, x)), abs(forbidden - gammainc(2.5, x)),
              abs(sloped - sloped_formula)]
    grid_error = max(grid_error, *errors)
assert grid_error < 3e-3                    # limited by counting points at a surface
mean_kinetic = (weight * kinetic).sum() / partition
assert abs(mean_kinetic - 1.5) < 1e-4
del kinetic, weight, forbidden_weight, photon_offset

# Peak and width.
peak_offset = peak(line, 0.0, 10 * kT)
assert abs(peak_offset - kT / 2) < 1e-5
forbidden_peak = peak(lambda e: e * line(e), 0.0, 10 * kT)
assert abs(forbidden_peak - 1.5 * kT) < 1e-5
half = line(kT / 2) / 2
low_half = brentq(lambda e: line(e) - half, 0, kT / 2)
high_half = brentq(lambda e: line(e) - half, kT / 2, 10 * kT)
lambert_low = -lambertw(-1 / (4 * np.e), 0).real / 2 * kT
lambert_high = -lambertw(-1 / (4 * np.e), -1).real / 2 * kT
assert abs(low_half - lambert_low) < 1e-8 and abs(high_half - lambert_high) < 1e-8
peak_energy = threshold + peak_offset

# Smooth prefactors: photon factor and energy denominator.


def power_per_wavelength(wavelength):
    photon_energy = hc / wavelength
    photon_rate = photon_energy * line(photon_energy - threshold)
    return photon_rate * photon_energy * hc / wavelength**2


wavelength_peak = peak(power_per_wavelength, hc / (threshold + 8 * kT), hc / threshold)
wavelength_shift = hc / wavelength_peak - peak_energy
assert abs(wavelength_shift / (4 / threshold * kT**2 / 2) - 1) < 0.04
rate_shift = peak(lambda e: (threshold + e) * line(e), 0, 10 * kT) - kT / 2
assert abs(rate_shift / (kT**2 / (2 * threshold)) - 1) < 0.02
denominator = direct_gap + phonon - exciton_gap
virtual_shift = peak(lambda e: line(e) / (denominator - e)**2, 0, 10 * kT) - kT / 2
assert abs(virtual_shift / (kT**2 / denominator) - 1) < 0.02

# Phonon slope, Bose statistics, photon recoil.
u_real = phonon_speed * np.sqrt(const.m_e / (kT * meV))
slope_shift = (peak(lambda y: sloped_line(y, u_real), 0, 10) - 0.5) * kT
thermal_length = const.h / np.sqrt(2 * np.pi * mass_dos * const.m_e * kT * meV)
fugacity = density_cm3 * 1e6 * thermal_length**3 / degeneracy


def bose_peak(z):
    return peak(lambda x: np.sqrt(x) / (np.exp(x) / z - 1), 1e-6, 10)


assert abs((bose_peak(0.01) - 0.5) / (-0.01 * np.exp(-0.5) / 2) - 1) < 0.02
bose_shift = -fugacity * np.exp(-0.5) / 2 * kT
photon_momentum = refractive_index * peak_energy * meV / const.c
recoil = photon_momentum**2 / (2 * mass_dos * const.m_e) / meV

# Nearby LO line, split ground state and finite resolution.
upper_population = np.exp(-splitting / kT)


def with_lo(e):
    return line(e) + lo_strength * line(e - lo_offset)


def with_split(e):
    return line(e) + upper_population * line(e - splitting)


root_energy = np.linspace(0, np.sqrt(15 * kT), 2001)
sigma = resolution / np.sqrt(8 * np.log(2))


def broadened(e):
    gauss = np.exp(-(np.asarray(e)[:, None] - root_energy**2)**2 / (2 * sigma**2))
    return gauss @ (2 * root_energy**2 * np.exp(-root_energy**2 / kT))


def combined(e):
    total = 0.0
    for offset, strength in ((0.0, 1.0), (lo_offset, lo_strength)):
        total = total + strength * (broadened(e - offset)
                + upper_population * broadened(e - offset - splitting))
    return total


lo_shift = peak(with_lo, 0, 5 * kT) - kT / 2
split_shift = peak(with_split, 0, 5 * kT) - kT / 2
blur_shift = peak(broadened, 0, 5 * kT) - kT / 2
combined_shift = peak(combined, 0, 5 * kT) - kT / 2

# All internal states: bound levels and Coulomb-enhanced continuum.
levels = np.arange(1, 61)
nodes, node_weights = np.polynomial.legendre.leggauss(50)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def full_spectrum(energy, thermal):
    e = np.asarray(energy)
    bound = np.zeros_like(e)
    for n in levels:
        bound += np.sqrt(np.maximum(e - binding * (1 - 1 / n**2), 0)) / n**3
    room = np.maximum(e - binding, 0)
    relative = np.maximum(room[:, None] * (1 - nodes**2), 1e-12)
    enhancement = 1 / (1 - np.exp(-2 * np.pi * np.sqrt(binding / relative)))
    pairs = room**1.5 / (2 * binding) * (enhancement @ (2 * nodes**2 * node_weights))
    return (bound + pairs) * np.exp(-e / thermal)


# Radial s-wave problem in a box, in binding energies and Bohr radii.
h_r, box = 0.01, 20.0
r = np.arange(1, int(box / h_r)) * h_r
box_energy, box_vector = eigh_tridiagonal(2 / h_r**2 - 2 / r,
                                          -np.ones(len(r) - 1) / h_r**2,
                                          select="v", select_range=(-2.0, 80.0))
slope_at_zero = box_vector[0] / np.sqrt(h_r) / (h_r * (1 - h_r))
contact = slope_at_zero**2 / 4              # contact density relative to 1s
share_1s, full_peak = {}, {}
for name, thermal in (("cold", kT), ("warm", kT_warm)):
    e = np.linspace(0, 30 * thermal, 30001)
    area = trapezoid(full_spectrum(e, thermal), e)
    area_1s = np.sqrt(np.pi) / 2 * thermal**1.5
    box_sum = np.sum(contact * np.exp(-(1 + box_energy) * binding / thermal))
    assert abs(area / area_1s / box_sum - 1) < 2e-3
    share_1s[name] = area_1s / area
    full_peak[name] = peak(lambda x: full_spectrum(x, thermal), 0, 8 * thermal)

# Phonon-absorption line relative to the emission line, from the oscillator ladder:
# phonon occupation factors only, with photon factors and denominators taken as equal.
ladder = np.arange(400)
absorption_ratio = {}
for name, thermal in (("cold", kT), ("warm", kT_warm)):
    p = np.exp(-ladder * phonon / thermal)
    occupation = np.sum(ladder * p) / np.sum(p)
    absorption_ratio[name] = occupation / (occupation + 1)
    assert abs(absorption_ratio[name] / np.exp(-phonon / thermal) - 1) < 1e-9

print("INPUTS (rough silicon values)")
print(f"temperature, warm case: {temperature:.0f}, {warm_temperature:.0f} K")
print(f"exciton gap (liquid-helium value): {exciton_gap/1000:.3f} eV; TO phonon: {phonon:.0f} meV")
print(f"exciton binding: {binding:.0f} meV; direct gap: {direct_gap/1000:.1f} eV")
print(f"electron masses l, t; hole: {electron_long}, {electron_trans}; {hole_mass} m0")
print(f"LO onset above TO: {lo_offset} meV; LO relative strength: {lo_strength}")
print(f"ground-state splitting: {splitting} meV; resolution FWHM: {resolution} meV")
print(f"phonon speed: {phonon_speed:.0f} m/s; refractive index: {refractive_index}")
print(f"exciton density: {density_cm3:.0e} cm^-3; degeneracy: {degeneracy}")
print("IDEAL LINE AT 77 K")
print(f"kT: {kT:.3f} meV")
print(f"threshold: {threshold/1000:.4f} eV = {hc/threshold:.2f} nm")
print(f"peak above threshold: {peak_offset:.3f} meV")
print(f"peak: {peak_energy/1000:.4f} eV = {hc/peak_energy:.2f} nm")
print(f"half-maximum offsets: {low_half:.3f} and {high_half:.3f} meV")
print(f"half-maximum offsets / kT: {low_half/kT:.4f} and {high_half/kT:.4f}")
print(f"FWHM: {high_half-low_half:.2f} meV = {(high_half-low_half)/kT:.4f} kT")
print(f"mean kinetic energy from K sum: {mean_kinetic:.4f} kT = {mean_kinetic*kT:.2f} meV")
for e in (1.0, 10.0, 20.0):
    print(f"intensity / peak at offset {e:.0f} meV: {line(e)/line(kT/2):.3f}")
print(f"forbidden-line peak offset: {forbidden_peak:.3f} meV")
print("CHECK QUALITY")
print(f"two-path coupling, exact gap / formula: {exact_gap/(2*abs(effective)):.6f}")
print(f"largest cumulative error of K sum: {grid_error:.1e}")
print("PEAK SHIFTS AT 77 K")
print(f"LO line: {lo_shift:+.3f} meV")
print(f"split ground state: {split_shift:+.3f} meV")
print(f"finite resolution: {blur_shift:+.3f} meV")
print(f"these three together: {combined_shift:+.3f} meV")
print(f"photon factor, rate per energy: {rate_shift:+.4f} meV")
print(f"power per wavelength: {wavelength_shift:+.4f} meV, peak {wavelength_peak:.2f} nm")
print(f"virtual-state denominator: {denominator/1000:.3f} eV, shift {virtual_shift:+.4f} meV")
print(f"phonon slope: {slope_shift*1000:+.2f} micro-eV")
print(f"Bose fugacity: {fugacity:.2e}; shift {bose_shift*1000:+.4f} micro-eV")
print("OTHER SIZES")
print(f"total masses l, t, density-of-states: {mass_l:.2f}, {mass_t:.2f}, {mass_dos:.3f} m0")
print(f"thermal wavelength: {thermal_length*1e9:.2f} nm")
print(f"kinetic energy at photon wave vector: {recoil*1000:.1f} micro-eV")
print(f"n=2 onset above threshold: {binding*0.75:.2f} meV")
print(f"1s share of emission at 77 K, 300 K: {share_1s['cold']:.3f}, {share_1s['warm']:.3f}")
print(f"full-spectrum peak offset at 77 K: {full_peak['cold']:.3f} meV")
print(f"300 K: kT {kT_warm:.2f} meV, kT/2 {kT_warm/2:.2f} meV")
print(f"full-spectrum peak offset at 300 K: {full_peak['warm']:.2f} meV")
print(f"full-spectrum peak offset / kT at 300 K: {full_peak['warm']/kT_warm:.3f}")
print(f"phonon absorption / emission at 77 K: {absorption_ratio['cold']:.2e}")
print(f"phonon absorption / emission at 300 K: {absorption_ratio['warm']:.3f}")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough silicon values)
temperature, warm case: 77, 300 K
exciton gap (liquid-helium value): 1.155 eV; TO phonon: 58 meV
exciton binding: 15 meV; direct gap: 3.4 eV
electron masses l, t; hole: 0.92, 0.19; 0.4 m0
LO onset above TO: 2.0 meV; LO relative strength: 0.15
ground-state splitting: 0.3 meV; resolution FWHM: 1.0 meV
phonon speed: 1000 m/s; refractive index: 3.5
exciton density: 1e+15 cm^-3; degeneracy: 48
IDEAL LINE AT 77 K
kT: 6.635 meV
threshold: 1.0970 eV = 1130.21 nm
peak above threshold: 3.318 meV
peak: 1.1003 eV = 1126.80 nm
half-maximum offsets: 0.338 and 12.251 meV
half-maximum offsets / kT: 0.0509 and 1.8463
FWHM: 11.91 meV = 1.7954 kT
mean kinetic energy from K sum: 1.5000 kT = 9.95 meV
intensity / peak at offset 1 meV: 0.779
intensity / peak at offset 10 meV: 0.634
intensity / peak at offset 20 meV: 0.199
forbidden-line peak offset: 9.953 meV
CHECK QUALITY
two-path coupling, exact gap / formula: 0.999751
largest cumulative error of K sum: 1.9e-04
PEAK SHIFTS AT 77 K
LO line: +0.456 meV
split ground state: +0.153 meV
finite resolution: +0.055 meV
these three together: +0.675 meV
photon factor, rate per energy: +0.0201 meV
power per wavelength: +0.0820 meV, peak 1126.72 nm
virtual-state denominator: 2.303 eV, shift +0.0193 meV
phonon slope: -2.50 micro-eV
Bose fugacity: 1.88e-05; shift -0.0379 micro-eV
OTHER SIZES
total masses l, t, density-of-states: 1.32, 0.59, 0.772 m0
thermal wavelength: 9.67 nm
kinetic energy at photon wave vector: 18.8 micro-eV
n=2 onset above threshold: 11.25 meV
1s share of emission at 77 K, 300 K: 0.947, 0.619
full-spectrum peak offset at 77 K: 3.318 meV
300 K: kT 25.85 meV, kT/2 12.93 meV
full-spectrum peak offset at 300 K: 22.86 meV
full-spectrum peak offset / kT at 300 K: 0.884
phonon absorption / emission at 77 K: 1.60e-04
phonon absorption / emission at 300 K: 0.106
finished without a failed check
```
